**MP2 in noncanonical orbitals: invariance and coupled amplitudes**

The program tests that the MP2 energy E2 is unchanged by separate rotations of occupied and virtual Hartree–Fock orbitals when the amplitudes t_ij^ab solve the linear equations containing the full occupied and virtual blocks of the Fock matrix f. Here i, j are occupied orbitals, a, b are virtual orbitals, and F is the many-electron Fock operator with reference eigenvalue E0. For LiH/STO-3G with random complex rotations, it solves the first-order equation in the space of all 495 determinants. It asserts that only double excitations appear, that they satisfy the derived equations and transformation law, and that the lowest eigenvalue of F − E0 on doubles is twice the HOMO–LUMO gap. For water in RHF/6-31G, it asserts that canonical, localized and randomly rotated orbitals give the same E2 within 10⁻⁷ hartree; the printed value is −0.129053 hartree. Dropping the off-diagonal Fock elements in the localized orbitals gives −0.124572 hartree instead. The program also asserts that the Hylleraas value lies above E2, that the sum of diagonal pair energies changes on localization, and that mixing an occupied with a virtual orbital raises the reference energy.

## Check in Python

```python
"""
Result under test: the MP2 energy is unchanged by separate unitary rotations of
occupied and of virtual Hartree-Fock orbitals, if the amplitudes t solve
  <ab||ij> + sum_c (f_ac t_ij^cb + f_bc t_ij^ac)
           - sum_k (f_ki t_kj^ab + f_kj t_ik^ab) = 0,
  E2 = 1/4 sum <ij||ab> t_ij^ab.
i,j,k: occupied; a,b,c: virtual; f: Fock matrix; <pq||rs>: antisymmetrized
integrals. For a closed shell with real spatial orbitals, K_ij^ab = (ia|jb)
replaces <ab||ij> and E2 = sum (2 K_ij^ab - K_ij^ba) t_ij^ab.
Arrays t and K are stored in the index order [i, j, a, b].
LiH: equations checked against a solution in the full determinant space.
Water: worked example with localized orbitals. Energies are in hartree.
"""
from itertools import combinations
import numpy as np
from scipy.constants import physical_constants
from pyscf import gto, scf, mp

rng = np.random.default_rng(7)
HARTREE_EV = physical_constants["Hartree energy in eV"][0]


def run_rhf(atom, basis):
    mol = gto.M(atom=atom, basis=basis, verbose=0)
    mf = scf.RHF(mol)
    mf.conv_tol = 1e-12
    mf.conv_tol_grad = 1e-8
    mf.kernel()
    assert mf.converged
    return mol, mf


def random_unitary(n, use_complex=False):
    m = rng.normal(size=(n, n))
    if use_complex:
        m = m + 1j * rng.normal(size=(n, n))
    return np.linalg.qr(m)[0]


def spatial_data(mol, fock_ao, c_occ, c_vir):
    eri = mol.intor("int2e")
    k = np.einsum("pqrs,pi,qa,rj,sb->ijab", eri, c_occ, c_vir, c_occ, c_vir,
                  optimize=True)
    return k, c_occ.T @ fock_ao @ c_occ, c_vir.T @ fock_ao @ c_vir


def virtual_terms(t, fv):
    return np.einsum("ac,ijcb->ijab", fv, t) + np.einsum("bc,ijac->ijab", fv, t)


def occupied_terms(t, fo):
    return -np.einsum("ki,kjab->ijab", fo, t) - np.einsum("kj,ikab->ijab", fo, t)


def residual(t, k, fo, fv):
    return k + virtual_terms(t, fv) + occupied_terms(t, fo)


def pair_energies(k, t):
    return np.einsum("ijab,ijab->ij", 2 * k - k.transpose(0, 1, 3, 2), t)


def diagonal_gaps(fo, fv):
    o, v = np.diag(fo), np.diag(fv)
    return (v[None, None, :, None] + v[None, None, None, :]
            - o[:, None, None, None] - o[None, :, None, None])


def solve_direct(k, fo, fv):
    io, iv = np.eye(len(fo)), np.eye(len(fv))
    vir = np.kron(fv, iv) + np.kron(iv, fv)
    occ = np.kron(fo, io) + np.kron(io, fo)
    matrix = np.kron(np.eye(len(occ)), vir) - np.kron(occ, np.eye(len(vir)))
    return np.linalg.solve(matrix, -k.ravel()).reshape(k.shape)


def act(bits, operators):
    """Apply a product of (orbital, is_creator), rightmost first."""
    sign = 1
    for p, is_creator in reversed(operators):
        if bool(bits >> p & 1) == is_creator:
            return 0, 0
        if bin(bits & ((1 << p) - 1)).count("1") % 2:
            sign = -sign
        bits ^= 1 << p
    return sign, bits


# ---------- LiH: first-order equation in the full determinant space ----------
mol, mf = run_rhf("Li 0 0 0; H 0 0 1.6", "sto-3g")
C = mf.mo_coeff
n_occ, n_so = mol.nelectron, 2 * C.shape[1]
spin = np.eye(2)
h_can = np.kron(C.T @ mf.get_hcore() @ C, spin)
eri_mo = np.einsum("pqrs,pi,qj,rk,sl->ijkl", mol.intor("int2e"), C, C, C, C,
                   optimize=True)
eri_so = np.einsum("pqrs,xy,zw->pxqyrzsw", eri_mo, spin, spin)
eri_so = eri_so.reshape((n_so,) * 4).transpose(0, 2, 1, 3)
g_can = eri_so - eri_so.transpose(0, 1, 3, 2)

U = np.zeros((n_so, n_so), complex)
U[:n_occ, :n_occ] = random_unitary(n_occ, True)
U[n_occ:, n_occ:] = random_unitary(n_so - n_occ, True)
h = U.conj().T @ h_can @ U
g = np.einsum("xyzw,xp,yq,zr,ws->pqrs", g_can, U.conj(), U.conj(), U, U,
              optimize=True)
f = h + np.einsum("pkqk->pq", g[:, :n_occ, :, :n_occ])
o, v = slice(0, n_occ), slice(n_occ, n_so)
assert np.abs(f[o, v]).max() < 1e-6

dets = [sum(1 << p for p in occ) for occ in combinations(range(n_so), n_occ)]
index = {d: n for n, d in enumerate(dets)}
ref = (1 << n_occ) - 1
assert index[ref] == 0
F = np.zeros((len(dets), len(dets)), complex)
for col, d in enumerate(dets):
    for q in range(n_so):
        if d >> q & 1:
            for p in range(n_so):
                s, new = act(d, [(p, True), (q, False)])
                if s:
                    F[index[new], col] += s * f[p, q]
H_ref = np.zeros(len(dets), complex)
for q in range(n_occ):
    for p in range(n_so):
        s, new = act(ref, [(p, True), (q, False)])
        if s:
            H_ref[index[new]] += s * h[p, q]
for r in range(n_occ):
    for s_orb in range(n_occ):
        for p in range(n_so):
            for q in range(n_so):
                s, new = act(ref, [(p, True), (q, True),
                                   (s_orb, False), (r, False)])
                if s:
                    H_ref[index[new]] += 0.25 * s * g[p, q, r, s_orb]
assert abs(H_ref[0].real + mol.energy_nuc() - mf.e_tot) < 1e-8
E0 = np.trace(f[o, o]).real
V_ref = H_ref - F[:, 0]
shifted = F - E0 * np.eye(len(dets))
psi1 = np.zeros(len(dets), complex)
psi1[1:] = np.linalg.solve(shifted[1:, 1:], -V_ref[1:])
E2_det = np.vdot(V_ref, psi1).real

rank = np.array([bin(d >> n_occ).count("1") for d in dets])
non_double = np.abs(psi1[rank != 2]).max()
assert non_double < 1e-6
n_vir = n_so - n_occ
t_det = np.zeros((n_occ, n_occ, n_vir, n_vir), complex)
for i in range(n_occ):
    for j in range(n_occ):
        for a in range(n_vir):
            for b in range(n_vir):
                s, new = act(ref, [(n_occ + a, True), (n_occ + b, True),
                                   (j, False), (i, False)])
                if s:
                    t_det[i, j, a, b] = s * psi1[index[new]]
source = g[v, v, o, o].transpose(2, 3, 0, 1)
res_so = np.abs(residual(t_det, source, f[o, o], f[v, v])).max()
assert res_so < 1e-8
E2_so = 0.25 * np.einsum("ijab,ijab->", g[o, o, v, v], t_det)
assert abs(E2_so - E2_det) < 1e-9

# canonical quotient amplitudes, carried to the rotated orbitals
eps = np.repeat(mf.mo_energy, 2)
t_can = (-g_can[v, v, o, o].transpose(2, 3, 0, 1)
         / diagonal_gaps(np.diag(eps[o]), np.diag(eps[v])))
Uo, Uv = U[o, o], U[v, v]
t_moved = np.einsum("klcd,ki,lj,ca,db->ijab", t_can, Uo, Uo, Uv.conj(),
                    Uv.conj(), optimize=True)
covariance_error = np.abs(t_moved - t_det).max()
assert covariance_error < 1e-6

# lowest eigenvalue on doubles against twice the orbital gap
doubles = np.flatnonzero(rank == 2)
low_double = np.linalg.eigvalsh(shifted[np.ix_(doubles, doubles)])[0]
gap_lih = eps[n_occ] - eps[n_occ - 1]
assert gap_lih > 0 and abs(low_double - 2 * gap_lih) < 1e-6

# closed-shell spatial equations in another, real, rotated basis
no = n_occ // 2
data = spatial_data(mol, mf.get_fock(), C[:, :no] @ random_unitary(no),
                    C[:, no:] @ random_unitary(C.shape[1] - no))
E2_spatial = pair_energies(data[0], solve_direct(*data)).sum()
assert abs(E2_spatial - E2_det) < 1e-7

print("LiH, STO-3G, bond length 1.6 angstrom")
print(f"determinants: {len(dets)}, of which doubles: {len(doubles)}")
print(f"E2, full determinant space, complex rotation: {E2_det:.8f} hartree")
print(f"E2, closed-shell equations, real rotation: {E2_spatial:.8f} hartree")
print(f"largest non-double coefficient: {non_double:.1e}")
print(f"largest residual of spin-orbital equations: {res_so:.1e} hartree")
print(f"largest error of transformed amplitudes: {covariance_error:.1e}")
print(f"HOMO-LUMO gap: {gap_lih:.6f} hartree")
print(f"lowest eigenvalue of F-E0 on doubles: {low_double:.6f} hartree")

# ---------- Water: localized occupied and mixed virtual orbitals ----------
bond, angle = 0.96, 104.5
mol, mf = run_rhf(f"O; H 1 {bond}; H 1 {bond} 2 {angle}", "6-31g")
C, fock = mf.mo_coeff, mf.get_fock()
no = mol.nelectron // 2
Co, Cv = C[:, :no], C[:, no:]
K_c, fo_c, fv_c = spatial_data(mol, fock, Co, Cv)
t_c = -K_c / diagonal_gaps(fo_c, fv_c)
pairs_c = pair_energies(K_c, t_c)
E2_c = pairs_c.sum()
E2_library = mp.MP2(mf).kernel()[0]
assert abs(E2_c - E2_library) < 1e-7

# Boys localization of the valence orbitals by successive plane rotations
position = mol.intor("int1e_r")
L = Co.copy()
for sweep in range(100):
    for i, j in combinations(range(1, no), 2):
        r = L.T @ position @ L
        d, rij = r[:, i, i] - r[:, j, j], r[:, i, j]
        theta = 0.25 * np.arctan2(rij @ d, 0.25 * d @ d - rij @ rij)
        c, s = np.cos(theta), np.sin(theta)
        L[:, [i, j]] = L[:, [i, j]] @ np.array([[c, -s], [s, c]])
W = Cv.copy()
W[:, :2] = Cv[:, :2] @ np.array([[1, 1], [1, -1]]) / np.sqrt(2)
K, fo, fv = spatial_data(mol, fock, L, W)
gaps = diagonal_gaps(fo, fv)
off_o, off_v = fo - np.diag(np.diag(fo)), fv - np.diag(np.diag(fv))
assert np.abs(off_o).max() > 1e-3 and np.abs(off_v).max() > 1e-3

t = -K / gaps
E_naive = pair_energies(K, t).sum()
R = residual(t, K, fo, fv)
hylleraas = E_naive + np.sum((2 * t - t.transpose(0, 1, 3, 2)) * R)
history = [E_naive]
while np.abs(R).max() > 1e-11 and len(history) < 300:
    t = t - R / gaps
    R = residual(t, K, fo, fv)
    history.append(pair_energies(K, t).sum())
assert np.abs(R).max() <= 1e-11
pairs_l = pair_energies(K, t)
E2_l = pairs_l.sum()
assert abs(E2_l - E2_c) < 1e-7
assert abs(E_naive - E2_c) > 1e-4
assert hylleraas > E2_l
assert np.abs(np.trace(pairs_l) - np.trace(pairs_c)) > 1e-4

data = spatial_data(mol, fock, Co @ random_unitary(no),
                    Cv @ random_unitary(Cv.shape[1]))
E2_random = pair_energies(data[0], solve_direct(*data)).sum()
assert abs(E2_random - E2_c) < 1e-7

# mixing an occupied with a virtual orbital changes the reference itself
mix = 0.1
C_mix = Co.copy()
C_mix[:, -1] = np.cos(mix) * Co[:, -1] + np.sin(mix) * Cv[:, 0]
rise = mf.energy_tot(dm=2 * C_mix @ C_mix.T) - mf.e_tot
assert rise > 1e-4

print(f"Water, RHF/6-31G, O-H {bond} angstrom, angle {angle} degrees")
print(f"occupied orbitals: {no}, virtual orbitals: {Cv.shape[1]}")
print(f"RHF energy: {mf.e_tot:.8f} hartree")
print(f"E2 canonical: {E2_c:.8f} hartree = {E2_c * HARTREE_EV:.5f} eV")
print(f"E2 localized, coupled equations: {E2_l:.8f} hartree")
print(f"E2 random rotation, direct solution: {E2_random:.8f} hartree")
print(f"largest off-diagonal f, occupied: {np.abs(off_o).max():.6f} hartree")
print(f"largest off-diagonal f, virtual: {np.abs(off_v).max():.6f} hartree")
print(f"E2 with off-diagonal f dropped: {E_naive:.8f} hartree")
print(f"error of dropping them: {E_naive - E2_l:.8f} hartree")
print(f"Hylleraas value at those amplitudes: {hylleraas:.8f} hartree")
print(f"Hylleraas value minus E2: {hylleraas - E2_l:.8f} hartree")
for n in (1, 2, 3, 5, 10):
    if n < len(history):
        print(f"E2 after {n} updates: {history[n]:.8f} hartree")
print(f"updates to residual below 1e-11 hartree: {len(history) - 1}")

xyz = mol.atom_coords()
bisector = xyz[1] + xyz[2] - 2 * xyz[0]
bisector /= np.linalg.norm(bisector)
r = L.T @ position @ L
print("orbital: canonical f_ii, e_ii; localized f_ii, e_ii (hartree);")
print("  centroid of localized orbital along HOH bisector from O (bohr)")
for i in range(no):
    along = (r[:, i, i] - xyz[0]) @ bisector
    print(f"{i + 1}: {fo_c[i, i]:.5f}, {pairs_c[i, i]:.6f}; "
          f"{fo[i, i]:.5f}, {pairs_l[i, i]:.6f}; {along:.4f}")
for name, e in (("canonical", pairs_c), ("localized", pairs_l)):
    print(f"{name}: sum of e_ii {np.trace(e):.6f}, "
          f"sum of e_ij, i not j {e.sum() - np.trace(e):.6f} hartree")

small = np.abs(t[:, :, :2, :2])
at = np.unravel_index(small.argmax(), small.shape)
terms = [K[at], gaps[at] * t[at], virtual_terms(t, off_v)[at],
         occupied_terms(t, off_o)[at]]
assert abs(sum(terms)) < 1e-10
print("largest localized amplitude within the two mixed virtuals:")
print("i, j, a, b (each counted from 1): " + ", ".join(str(n + 1) for n in at))
print(f"t: {t[at]:.8f}; diagonal gap: {gaps[at]:.8f} hartree")
for name, value in zip(("integral K", "diagonal gap times t",
                        "virtual off-diagonal", "occupied off-diagonal"), terms):
    print(f"  {name}: {value:.8f} hartree")
print(f"  sum of the four terms: {sum(terms):.1e} hartree")
print(f"HOMO-LUMO mixing by {mix} rad raises RHF energy: {rise:.6f} hartree")
print("OK")
```

It prints:

```
LiH, STO-3G, bond length 1.6 angstrom
determinants: 495, of which doubles: 168
E2, full determinant space, complex rotation: -0.01290410 hartree
E2, closed-shell equations, real rotation: -0.01290410 hartree
largest non-double coefficient: 2.7e-11
largest residual of spin-orbital equations: 2.8e-17 hartree
largest error of transformed amplitudes: 3.8e-11
HOMO-LUMO gap: 0.363487 hartree
lowest eigenvalue of F-E0 on doubles: 0.726975 hartree
Water, RHF/6-31G, O-H 0.96 angstrom, angle 104.5 degrees
occupied orbitals: 5, virtual orbitals: 8
RHF energy: -75.98394030 hartree
E2 canonical: -0.12905339 hartree = -3.51172 eV
E2 localized, coupled equations: -0.12905339 hartree
E2 random rotation, direct solution: -0.12905339 hartree
largest off-diagonal f, occupied: 0.203101 hartree
largest off-diagonal f, virtual: 0.047995 hartree
E2 with off-diagonal f dropped: -0.12457222 hartree
error of dropping them: 0.00448117 hartree
Hylleraas value at those amplitudes: -0.12722673 hartree
Hylleraas value minus E2: 0.00182666 hartree
E2 after 1 updates: -0.12722673 hartree
E2 after 2 updates: -0.12915427 hartree
E2 after 3 updates: -0.12895751 hartree
E2 after 5 updates: -0.12903639 hartree
E2 after 10 updates: -0.12905410 hartree
updates to residual below 1e-11 hartree: 35
orbital: canonical f_ii, e_ii; localized f_ii, e_ii (hartree);
  centroid of localized orbital along HOH bisector from O (bohr)
1: -20.56095, -0.000315; -20.56095, -0.000315; 0.0003
2: -1.35492, -0.005866; -0.91173, -0.016778; 0.6144
3: -0.70863, -0.014813; -0.91173, -0.016778; 0.6144
4: -0.56024, -0.010600; -0.65078, -0.009193; -0.3181
5: -0.50124, -0.008908; -0.65078, -0.009193; -0.3181
canonical: sum of e_ii -0.040502, sum of e_ij, i not j -0.088552 hartree
localized: sum of e_ii -0.052257, sum of e_ij, i not j -0.076796 hartree
largest localized amplitude within the two mixed virtuals:
i, j, a, b (each counted from 1): 2, 2, 2, 2
t: -0.03648843; diagonal gap: 2.32570406 hartree
  integral K: 0.07968949 hartree
  diagonal gap times t: -0.08486130 hartree
  virtual off-diagonal: -0.00005125 hartree
  occupied off-diagonal: 0.00522306 hartree
  sum of the four terms: 7.5e-12 hartree
HOMO-LUMO mixing by 0.1 rad raises RHF energy: 0.007456 hartree
OK
```
